\textbf{Lecturer.} Take an $n$-channel 4H-SiC MOSFET with a $p$-type body. Source, drain and body are grounded, and the gate carries a trapezoidal wave of frequency $f$. Its high level lies above the threshold voltage $V_t$, its low level below the flat-band voltage $V_{fb}$. Both edges are linear in time, with rise time $t_r$ and fall time $t_f$. The charge-pumping current $I$ is the mean current that carries holes from the body to the interface traps, counted positive. We measure it for two fall times, $t_{f1}<t_{f2}$, and form
\begin{equation}
S(T)=I(t_{f1})-I(t_{f2}). \label{eq:def}
\end{equation}
The task is to read from $S$ the trap density $D(E)$, per area and energy, and the energy to which it belongs.

\textbf{Student.} Every trap is filled and emptied once per cycle. Then the current should count all traps, whatever the fall time.

\textbf{Lecturer.} It would if every electron waited in its trap for a hole, and every hole for an electron. Some are emitted first. These are the premises for the cycle:
\begin{enumerate}
\item At the high level every trap captures an electron. At the low level every trap that still holds an electron captures a hole and is empty afterwards.
\item On the falling edge, capture keeps the traps full until the gate passes $V_t$. From there to $V_{fb}$ the one trap process is electron emission to the conduction band, at a constant rate $e_n(E)$. Below $V_{fb}$ hole capture finishes the job at once.
\item On the rising edge, the one trap process between $V_{fb}$ and $V_t$ is hole emission to the valence band, at a constant rate $e_p(E)$.
\item Emitted electrons and the channel charge return to source and drain. The body current has no other part.
\item Both measurements share temperature, frequency, gate levels and rise time.
\end{enumerate}

\textbf{Student.} How long does emission last? The fall time covers the whole swing, and you use a part of it.

\textbf{Lecturer.} Let $\Delta V_g$ be the full swing. A linear edge crosses it at the speed $\Delta V_g/t_f$, so the stretch from $V_t$ to $V_{fb}$ takes
\begin{equation}
t_{em}=r\,t_f,\qquad r=\frac{|V_t-V_{fb}|}{\Delta V_g}. \label{eq:r}
\end{equation}
During this time the probability $P$ that a trap is still full obeys $dP/dt=-e_nP$ with $P=1$ at the start. At the end it is
\begin{equation}
P_n(E)=\exp[-e_n(E)\,r\,t_f]. \label{eq:pn}
\end{equation}
In the same way a trap emptied at the low level keeps its hole through the rising edge with probability $P_p(E)=\exp[-e_p(E)\,r\,t_r]$.

\textbf{Student.} So the current goes with the product $P_nP_p$?

\textbf{Lecturer.} No, with a sum. Count the holes that one trap exchanges with the body in one cycle. It takes up $P_n$ holes on average at the low level, because this is the chance that an electron is still there. If the electron has left, the trap is already empty and needs no hole. After the low level the trap is empty in either case, so on the rising edge it gives back $1-P_p$ holes. The net uptake is $P_n-(1-P_p)$, and with elementary charge $q$ and gate area $A$
\begin{equation}
I=qAf\int D(E)\,[P_n(E)+P_p(E)-1]\,dE . \label{eq:I}
\end{equation}

\textbf{Student.} The hole term depends on temperature as well. Will it not spoil a temperature scan?

\textbf{Lecturer.} The subtraction in (\ref{eq:def}) is done at one temperature. $P_p$ contains $t_r$ and not $t_f$, so it is the same in both currents and drops out together with the $-1$:
\begin{equation}
S=qAf\int D(E)\left[e^{-e_n r t_{f1}}-e^{-e_n r t_{f2}}\right]dE . \label{eq:S}
\end{equation}
The bracket is positive, since a longer fall lets more electrons escape. It acts as a window in energy. Traps with a very small $e_n$ keep their electrons in both measurements, and traps with a very large $e_n$ lose them in both.

\textbf{Student.} To place the window you need $e_n(E)$. Where does it come from?

\textbf{Lecturer.} From detailed balance. Let $\sigma_n$ be the electron capture cross-section, $v_{th}$ the thermal velocity and $n$ the electron density at the interface. An empty trap captures at the rate $\sigma_nv_{th}n$. In equilibrium, with occupancy $F$,
\begin{equation}
e_nF=\sigma_nv_{th}\,n\,(1-F).
\end{equation}
I take a trap degeneracy factor of one, so that $(1-F)/F=\exp[(E-E_F)/kT]$ with Fermi level $E_F$. For a nondegenerate band $n=n_i\exp[(E_F-E_i)/kT]$, where $n_i$ is the intrinsic density and $E_i$ the intrinsic level. The Fermi level cancels:
\begin{equation}
e_n(E)=\sigma_nv_{th}n_i\,\exp\!\left(\frac{E-E_i}{kT}\right). \label{eq:en}
\end{equation}
Two more premises enter here. The rate keeps its equilibrium value during the edge, and at a given temperature $\sigma_n$ is the same for all traps in the window.

\textbf{Student.} Then I would cut sharply. A trap empties if $e_nrt_f>1$ and stays full otherwise.

\textbf{Lecturer.} Let us see what that gives. Setting $e_nrt_{fj}=1$ for $j=1,2$ in (\ref{eq:en}) puts the edges at
\begin{equation}
E_j=E_i-kT\ln(\sigma_nv_{th}n_i\,r\,t_{fj}). \label{eq:edge}
\end{equation}
The shorter fall has the higher edge. The distance between the edges and their midpoint are
\begin{equation}
E_1-E_2=kT\,L,\qquad L=\ln\frac{t_{f2}}{t_{f1}}, \label{eq:L}
\end{equation}
\begin{equation}
E_0=E_i-kT\ln\!\left(\sigma_nv_{th}n_i\,r\sqrt{t_{f1}t_{f2}}\right). \label{eq:E0}
\end{equation}
For a density linear in $E$ the mean over an interval is the value at its midpoint, so the sharp cut yields $S=qAf\,kT\,L\,D(E_0)$.

\textbf{Student.} But I do not trust my own cut. Equation (\ref{eq:pn}) is an exponential of an exponential, and that is no step. Perhaps the prefactor is wrong too.

\textbf{Lecturer.} Then do the integral. Put
\begin{equation}
x=\frac{E-E_i}{kT},\qquad a=\sigma_nv_{th}n_i\,r\,t_{f1},\qquad b=\sigma_nv_{th}n_i\,r\,t_{f2},
\end{equation}
so that $L=\ln(b/a)$. The window in (\ref{eq:S}) becomes
\begin{equation}
W(x)=e^{-ae^x}-e^{-be^x}=\int_a^b e^{x}e^{-se^{x}}\,ds . \label{eq:W}
\end{equation}
I extend the energy integral from the gap to the whole $x$ axis, on the premise that the window has negligible weight outside the gap. We shall test this for our numbers. At fixed $s$ substitute $u=se^x$, with $dx=du/u$:
\begin{equation}
\int_{-\infty}^{\infty}e^{x}e^{-se^x}dx=\frac1s\int_0^\infty e^{-u}du=\frac1s .
\end{equation}
The integrand is positive, so the order of integration may be changed, and
\begin{equation}
\int_{-\infty}^{\infty}W\,dx=\int_a^b\frac{ds}{s}=L . \label{eq:area}
\end{equation}
The soft window has the same area as the sharp one. The prefactor $kT\,L$ stands.

\textbf{Student.} Equal area does not mean equal position.

\textbf{Lecturer.} Right, and here your doubt pays off. The same substitution gives $x=\ln u-\ln s$. With the known integral $\int_0^\infty e^{-u}\ln u\,du=-\gamma$, where $\gamma$ is Euler's constant,
\begin{equation}
\int_{-\infty}^{\infty}x\,W\,dx=\int_a^b\frac{-\gamma-\ln s}{s}\,ds=-\gamma L-\frac{\ln^2b-\ln^2a}{2}.
\end{equation}
Since $\ln^2b-\ln^2a=L\,(\ln a+\ln b)=2L\ln\sqrt{ab}$, the centroid of the window is
\begin{equation}
\bar x=\frac1L\int_{-\infty}^{\infty}x\,W\,dx=-\ln\sqrt{ab}-\gamma .
\end{equation}
The first term is the sharp midpoint (\ref{eq:E0}). The second moves the centroid toward midgap:
\begin{equation}
\bar E=E_0-\gamma kT . \label{eq:Ebar}
\end{equation}

\textbf{Student.} Which of the two energies goes on my plot?

\textbf{Lecturer.} Write a linear density as $D(E)=D(\bar E)+D'\,(E-\bar E)$. The second term integrates to zero against $W$, because $\bar E$ is the centroid. Hence
\begin{equation}
S(T)=qAf\,kT\,D(\bar E)\,\ln\frac{t_{f2}}{t_{f1}}, \label{eq:result}
\end{equation}
\begin{equation}
\bar E=E_i-kT\left[\ln\!\left(\sigma_nv_{th}n_i\,r\sqrt{t_{f1}t_{f2}}\right)+\gamma\right]. \label{eq:scale}
\end{equation}
This is the result for exponential emission. The energy $E_0$ is the label that belongs to a sharp cut. For a uniform density the two labels serve equally well.

\textbf{Student.} I could make the fall times nearly equal. Then the window shrinks to a line and the energy is sharp.

\textbf{Lecturer.} The sharp cut suggests it, and the exponential refuses. Read (\ref{eq:W}) as a mixture. By (\ref{eq:area}), $\ln s$ is spread evenly over an interval of length $L$, which has variance $L^2/12$. For each $s$, $\ln u$ is spread with the density $e^{-u}du$, which gives it the variance $\pi^2/6$. The two are independent, so the variances add, and the rms width of the window is
\begin{equation}
\Delta E=kT\sqrt{\frac{\pi^2}{6}+\frac{L^2}{12}} . \label{eq:width}
\end{equation}
For $L\to0$ the signal (\ref{eq:result}) vanishes while the width tends to $\pi kT/\sqrt6$.

\textbf{Student.} In a wide gap $n_i$ is a tiny number that I would have to compute first. Does the energy scale hang on it?

\textbf{Lecturer.} Not if you measure from the conduction band edge $E_c$. With the effective density of states $N_c$, the intrinsic density is $n_i=N_c\exp[-(E_c-E_i)/kT]$. Insert this in (\ref{eq:scale}), and $E_i$ cancels:
\begin{equation}
E_c-\bar E=kT\left[\ln\!\left(\sigma_nv_{th}N_c\,r\sqrt{t_{f1}t_{f2}}\right)+\gamma\right]. \label{eq:depth}
\end{equation}
For a parabolic band with one mass $m$ in both factors,
\begin{equation}
v_{th}=\sqrt{\frac{3kT}{m}},\qquad N_c=2\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2},
\end{equation}
\begin{equation}
\sigma_nv_{th}N_c=\frac{2\sqrt3\,\sigma_n\,m\,(kT)^2}{(2\pi)^{3/2}\hbar^3}. \label{eq:G}
\end{equation}

\textbf{Student.} Now warm the device. The factor $kT$ grows and so does the logarithm. Does the window move steadily?

\textbf{Lecturer.} Hold $\sigma_n$, $r$ and $m$ fixed. The argument of the logarithm in (\ref{eq:depth}), call it $\Lambda$, then goes as $T^2$, and the product rule gives
\begin{equation}
\frac{d(E_c-\bar E)}{dT}=k\,(\ln\Lambda+\gamma+2). \label{eq:sweep}
\end{equation}
While the bracket is positive, each step up in temperature takes the window deeper into the gap. That is the scan: one pair of fall times, many temperatures, and at each of them one value of $D$ from (\ref{eq:result}).

\textbf{Student.} And all of it rests on a cross-section that I have guessed.

\textbf{Lecturer.} Look where it enters. Solve (\ref{eq:result}) for the density:
\begin{equation}
D(\bar E)=\frac{S}{qAf\,kT\,L}. \label{eq:extract}
\end{equation}
There is no $\sigma_n$ on the right, so your guess leaves the height of each point alone. It acts on the label. If you insert $g\sigma_n$ where $\sigma_n$ is true, (\ref{eq:scale}) gives
\begin{equation}
\bar E_{\rm used}-\bar E=-kT\ln g . \label{eq:g}
\end{equation}
Too large a cross-section places the traps too deep below $E_c$. For a constant $g$ the shift is proportional to $T$, so the energy axis is stretched as well as displaced. A wrong factor in $r$ acts in the same way, since it stands in the same logarithm.

\textbf{Student.} My density may rise steeply toward the band edge. Then it is not linear across the window.

\textbf{Lecturer.} Take an exponential, $D(E)=D_c\exp[-(E_c-E)/w]$, and set $\beta=kT/w$. Relative to $E_0$ the density carries the factor $e^{\beta(x-x_0)}$ with $x_0=-\ln\sqrt{ab}$. The substitution $u=se^x$ now yields
\begin{equation}
\int_{-\infty}^{\infty}e^{\beta x}W\,dx=\Gamma(1+\beta)\int_a^b\frac{ds}{s^{1+\beta}}=\Gamma(1+\beta)\,\frac{a^{-\beta}-b^{-\beta}}{\beta}.
\end{equation}
With $a^{-\beta}-b^{-\beta}=2(ab)^{-\beta/2}\sinh(\beta L/2)$ and $e^{-\beta x_0}=(ab)^{\beta/2}$ the signal is
\begin{equation}
S=qAf\,kT\,L\,D(E_0)\,\Gamma(1+\beta)\,\frac{\sinh(\beta L/2)}{\beta L/2}. \label{eq:exp}
\end{equation}
If you still use (\ref{eq:extract}), you obtain the mean of $D$ over the window. An exponential is convex, so by Jensen's inequality this mean is larger than $D(\bar E)$.

\textbf{Student.} Then show me numbers from $200$ to $500$~K, with this density as the truth.

\textbf{Lecturer.} The exercise gives the gate area $0.001$~mm$^2$, the frequency $100$~kHz, the rise time $500$~ns and the fall times $400$ and $900$~ns. The gate levels are $-8$ and $12$~V. The edges leave $8600$~ns per period for the two plateaus at the longer fall time.

The device is a model with these assumed parameters, all held constant over the scan: $V_t=6$~V, $V_{fb}=-2$~V, $\sigma_n=10^{-15}$~cm$^2$, $m=0.8$ electron masses for both bands, $D_c=10^{13}$~eV$^{-1}$cm$^{-2}$ and $w=0.1$~eV. For the gap I take the compiled value $3.26$~eV (Deguchi 2016, temperature not stated) and also hold it constant.

From (\ref{eq:r}), $r=0.400$, and from (\ref{eq:L}), $L=0.811$. At $350$~K equation (\ref{eq:G}) gives $\sigma_nv_{th}N_c=3.19 \times 10^{11}$~s$^{-1}$. Multiplied by $r\sqrt{t_{f1}t_{f2}}$ this is $\Lambda=7.66 \times 10^{4}$, with the logarithm $11.2$. So
\begin{equation}
E_c-E_0=0.339\ \mathrm{eV},\qquad E_c-\bar E=0.357\ \mathrm{eV}.
\end{equation}

\textbf{Student.} Check it against the form with $n_i$.

\textbf{Lecturer.} Equal band masses put $E_i$ at midgap, so $n_i=N_c\exp(-E_g/2kT)=7.65 \times 10^{-5}$~cm$^{-3}$. Equation (\ref{eq:E0}) then places $E_0$ at $1.29$~eV above $E_i$. Half the gap minus this height is again $0.339$~eV.

For the whole scan, $S$ follows from (\ref{eq:exp}) and the extracted density $D_{\rm ex}$ from (\ref{eq:extract}). Energies are in eV, $S$ is in nA and densities are in eV$^{-1}$cm$^{-2}$:

\begin{center}
\begin{tabular}{cccccc}
$T$ (K) & $E_c-\bar E$ & $\Delta E$ & $S$ & $D_{\rm ex}$ & $D(\bar E)$\\ \hline
$200$ & $0.184$ & $0.0225$ & $3.62$ & $1.62 \times 10^{12}$ & $1.58 \times 10^{12}$\\
$350$ & $0.357$ & $0.0393$ & $1.19$ & $3.03 \times 10^{11}$ & $2.83 \times 10^{11}$\\
$500$ & $0.540$ & $0.0562$ & $0.288$ & $5.15 \times 10^{10}$ & $4.51 \times 10^{10}$
\end{tabular}
\end{center}

\textbf{Student.} You promised to test the integral beyond the gap.

\textbf{Lecturer.} Integrating (\ref{eq:S}) numerically from the valence to the conduction band edge reproduces each $S$ in the table within a relative error of $10^{-6}$. The premise therefore holds for this model.

\textbf{Student.} The last two columns differ by a factor of $1.02$ at the cold end and $1.14$ at the hot end.

\textbf{Lecturer.} That is the curvature of $D$ across a window whose width grows with $kT$. Now suppose that the cross-section you insert is too large by $g=10$. The densities $D_{\rm ex}$ stay as they are. By (\ref{eq:g}) their labels move deeper by $0.0397$~eV at $200$~K and by $0.0992$~eV at $500$~K. With the correct cross-section the scan covers the model's traps from $0.184$ to $0.540$~eV below the conduction band edge.